# Why a mixed population of constant-hazard devices shows a falling failure rate: verification in Python

```python
"""
Result under test: in a population of devices with constant but unequal
hazards lam, the failure rate h(t) per surviving device obeys
    h(t) = mean of lam among survivors,
    -dh/dt = variance of lam among survivors.
S(t) is the surviving fraction, so h = -d(ln S)/dt and -dh/dt = d2(ln S)/dt2.
Example: thin SiO2 gate oxides whose thickness differs between devices.
Times are in hours, hazards in 1/h. Oxide parameters are rough typical values.
"""
import numpy as np
from scipy.constants import k as k_B, e as q_e, zero_Celsius
from scipy.optimize import brentq

# ---- rough parameters of the oxide example
thickness_nm = 1.6
thickness_sd_nm = 0.05
nm_per_decade = 0.2          # thickness change that alters hazard tenfold
median_hazard = 0.1          # 1/h
stress_V = 2.6
temperature_C = 125.0
# ---- rough parameters of neglected effects
wear_slope = 1.1             # Weibull slope of a single device
voltage_exponent = 44.0      # hazard ~ V**exponent
leakage_A_cm2 = 1000.0
area_um2 = 1.0
series_ohm = 100.0
activation_eV = 0.7
temperature_sd_K = 1.0

log_sd = np.log(10) * thickness_sd_nm / nm_per_decade
z = np.linspace(-9, 9, 1801)             # standardized thinning
weight = np.exp(-z**2 / 2)
weight /= weight.sum()
lam = median_hazard * np.exp(log_sd * z)


def log_survival(t, hazards, weights, slope=1.0):
    return np.log(np.sum(weights * np.exp(-(hazards * t)**slope)))


def survivor_moments(t, hazards, weights):
    alive = weights * np.exp(-hazards * t)
    alive = alive / alive.sum()
    mean = np.sum(alive * hazards)
    return mean, np.sum(alive * (hazards - mean)**2)


def curvature(t, hazards, weights, step=0.005):
    """Second derivative of ln S by a forward difference, usable at t=0."""
    f = [log_survival(t + j * step, hazards, weights) for j in range(4)]
    return (2 * f[0] - 5 * f[1] + 4 * f[2] - f[3]) / step**2


def rate_from_survival(t, hazards, weights, slope=1.0, step=0.01):
    return (log_survival(t - step, hazards, weights, slope)
            - log_survival(t + step, hazards, weights, slope)) / (2 * step)


print("SiO2 gate oxide example (rough typical parameters)")
print(f"mean thickness = {thickness_nm:.2f} nm, sd = {thickness_sd_nm:.3f} nm")
print(f"thickness per decade of hazard = {nm_per_decade:.2f} nm")
print(f"stress = {stress_V:.2f} V at {temperature_C:.0f} deg C")
print(f"nominal field V/thickness = {10*stress_V/thickness_nm:.2f} MV/cm")
print(f"median hazard = {median_hazard:.3f} 1/h")
print(f"sd of ln(hazard) = {log_sd:.4f}")
print(f"hazard factor for 1 sd thinner oxide = {np.exp(log_sd):.4f}")

# ---- curvature of ln S against variance among survivors
print("t[h]  S  h[1/h]  sd[1/h]  variance[1/h^2]  -dh/dt[1/h^2]")
previous_rate = np.inf
for t in (0.0, 2.0, 5.0, 10.0, 20.0, 40.0):
    mean, var = survivor_moments(t, lam, weight)
    decline = curvature(t, lam, weight)
    assert abs(decline / var - 1) < 1e-4     # finite-difference error
    if t > 0:
        assert abs(rate_from_survival(t, lam, weight) / mean - 1) < 1e-5
    assert mean < previous_rate
    previous_rate = mean
    S = np.exp(log_survival(t, lam, weight))
    print(f"{t:4.0f}  {S:.5f}  {mean:.6f}  {np.sqrt(var):.6f}"
          f"  {var:.4e}  {decline:.4e}")

h0, var0 = survivor_moments(0.0, lam, weight)
S40 = np.exp(log_survival(40.0, lam, weight))
naive40 = np.exp(-h0 * 40.0)
assert S40 > naive40
print(f"S(40 h) if initial rate persisted = {naive40:.5f}")
print(f"true S(40 h) / that forecast = {S40/naive40:.3f}")

# ---- simulated lifetimes: count failures, inspect the actual survivors
rng = np.random.default_rng(7)
number = 3_000_000
sim_lam = median_hazard * np.exp(log_sd * rng.standard_normal(number))
life = rng.exponential(size=number) / sim_lam


def counted_rate(start, stop):
    n1, n2 = np.sum(life > start), np.sum(life > stop)
    width = stop - start
    return np.log(n1 / n2) / width, np.sqrt(1 / n2 - 1 / n1) / width


early, early_err = counted_rate(4.0, 6.0)
late, late_err = counted_rate(14.0, 16.0)
times = np.arange(5.0, 15.5, 1.0)
variances = np.array([np.var(sim_lam[life > t]) for t in times])
summed_variance = np.sum((variances[1:] + variances[:-1]) / 2)
drop, drop_err = early - late, np.hypot(early_err, late_err)
assert abs(drop - summed_variance) < 5 * drop_err   # counting noise
assert drop > 20 * drop_err
print(f"simulated devices = {number}")
print(f"counted rate, 4-6 h = {early:.5f} 1/h")
print(f"counted rate, 14-16 h = {late:.5f} 1/h")
print(f"counted drop = {drop:.5f} +- {drop_err:.5f} 1/h")
print(f"survivor variance summed 5-15 h = {summed_variance:.5f} 1/h")

# ---- devices failing now are worse than the average survivor
h10, var10 = survivor_moments(10.0, lam, weight)
failing = sim_lam[(life > 9.5) & (life < 10.5)]
failing_err = failing.std() / np.sqrt(failing.size)
predicted = h10 + var10 / h10
assert abs(failing.mean() - predicted) < 5 * failing_err
assert failing.mean() - h10 > 20 * failing_err
print(f"mean hazard of devices failing near 10 h = {failing.mean():.5f}"
      f" +- {failing_err:.5f} 1/h")
print(f"h + variance/h at 10 h = {predicted:.5f} 1/h")

# ---- two classes: variance first rises, rate tends to the slow class
slow, fast, fast_share = 0.05, 0.50, 0.80
pair = np.array([slow, fast])
shares = np.array([1 - fast_share, fast_share])
half_time = np.log(fast_share / (1 - fast_share)) / (fast - slow)
grid = np.arange(0.0, 12.0, 0.02)
declines = np.array([curvature(t, pair, shares) for t in grid])
assert abs(grid[np.argmax(declines)] - half_time) < 0.05
assert abs(declines.max() / ((fast - slow)**2 / 4) - 1) < 1e-3
late_rate = rate_from_survival(60.0, pair, shares)
assert abs(late_rate / slow - 1) < 1e-5
print(f"two classes: {slow:.2f} and {fast:.2f} 1/h,"
      f" fast share = {fast_share:.2f}")
print(f"two classes: -dh/dt at 0 h = {declines[0]:.5f} 1/h^2")
print(f"two classes: largest -dh/dt = {declines.max():.5f} 1/h^2"
      f" at {half_time:.3f} h")
print(f"two classes: rate at 60 h = {late_rate:.6f} 1/h")


# ---- neglected wear-out: each device has a slowly rising hazard
def wear_terms(t):
    alive = weight * np.exp(-(lam * t)**wear_slope)
    alive = alive / alive.sum()
    hazard = wear_slope * lam**wear_slope * t**(wear_slope - 1)
    mean = np.sum(alive * hazard)
    ageing = (wear_slope - 1) * mean / t
    return ageing, np.sum(alive * (hazard - mean)**2)


ageing10, sorting10 = wear_terms(10.0)
d = 0.01
slope10 = -(log_survival(10 + d, lam, weight, wear_slope)
            - 2 * log_survival(10.0, lam, weight, wear_slope)
            + log_survival(10 - d, lam, weight, wear_slope)) / d**2
assert abs(slope10 - (ageing10 - sorting10)) < 1e-4 * sorting10
peak = brentq(lambda t: wear_terms(t)[0] - wear_terms(t)[1], 0.1, 20.0)
grid = np.arange(0.2, 20.0, 0.02)
rates = [rate_from_survival(t, lam, weight, wear_slope) for t in grid]
assert abs(grid[np.argmax(rates)] - peak) < 0.05
print(f"wear-out, Weibull slope {wear_slope:.2f}, at 10 h:")
print(f"  ageing term = {ageing10:.4e} 1/h^2")
print(f"  variance term = {sorting10:.4e} 1/h^2")
print(f"  ageing/variance = {ageing10/sorting10:.3f}")
print(f"  net dh/dt = {slope10:.4e} 1/h^2")
print(f"  failure rate peaks at {peak:.3f} h")

# ---- neglected series resistance: thinner oxides leak more, lose voltage
current_A = leakage_A_cm2 * area_um2 * 1e-8
drop_V = current_A * series_ohm
device_drop = drop_V * np.exp(log_sd * z)
assert device_drop.max() < stress_V
lam_series = lam * (1 - device_drop / stress_V)**voltage_exponent
var_series = survivor_moments(10.0, lam_series, weight)[1]
print(f"leakage = {leakage_A_cm2:.0f} A/cm2, area = {area_um2:.1f} um2,"
      f" series R = {series_ohm:.0f} ohm")
print(f"voltage exponent = {voltage_exponent:.0f},"
      f" median voltage loss = {1e3*drop_V:.3f} mV")
print(f"series R changes variance at 10 h by {100*(var_series/var10-1):.2f} %")

# ---- neglected temperature spread, independent of thickness
T = temperature_C + zero_Celsius
log_sd_T = activation_eV * q_e / (k_B * T**2) * temperature_sd_K
lam_T = median_hazard * np.exp(np.hypot(log_sd, log_sd_T) * z)
var_T = survivor_moments(10.0, lam_T, weight)[1]
print(f"activation energy = {activation_eV:.2f} eV,"
      f" temperature sd = {temperature_sd_K:.1f} K")
print(f"sd of ln(hazard) from temperature = {log_sd_T:.4f}")
print(f"it changes variance at 10 h by {100*(var_T/var10-1):.2f} %")

print("PASS")
```

It prints:

```
SiO2 gate oxide example (rough typical parameters)
mean thickness = 1.60 nm, sd = 0.050 nm
thickness per decade of hazard = 0.20 nm
stress = 2.60 V at 125 deg C
nominal field V/thickness = 16.25 MV/cm
median hazard = 0.100 1/h
sd of ln(hazard) = 0.5756
hazard factor for 1 sd thinner oxide = 1.7783
t[h]  S  h[1/h]  sd[1/h]  variance[1/h^2]  -dh/dt[1/h^2]
   0  1.00000  0.118020  0.073974  5.4722e-03  5.4722e-03
   2  0.79764  0.108509  0.064457  4.1547e-03  4.1547e-03
   5  0.58574  0.097908  0.054982  3.0230e-03  3.0230e-03
  10  0.37102  0.085556  0.045100  2.0340e-03  2.0340e-03
  20  0.17147  0.070214  0.034219  1.1710e-03  1.1710e-03
  40  0.05053  0.053879  0.024057  5.7873e-04  5.7873e-04
S(40 h) if initial rate persisted = 0.00891
true S(40 h) / that forecast = 5.673
simulated devices = 3000000
counted rate, 4-6 h = 0.09803 1/h
counted rate, 14-16 h = 0.07641 1/h
counted drop = 0.02162 +- 0.00028 1/h
survivor variance summed 5-15 h = 0.02107 1/h
mean hazard of devices failing near 10 h = 0.10931 +- 0.00018 1/h
h + variance/h at 10 h = 0.10933 1/h
two classes: 0.05 and 0.50 1/h, fast share = 0.80
two classes: -dh/dt at 0 h = 0.03240 1/h^2
two classes: largest -dh/dt = 0.05063 1/h^2 at 3.081 h
two classes: rate at 60 h = 0.050000 1/h
wear-out, Weibull slope 1.10, at 10 h:
  ageing term = 9.1414e-04 1/h^2
  variance term = 2.7172e-03 1/h^2
  ageing/variance = 0.336
  net dh/dt = -1.8030e-03 1/h^2
  failure rate peaks at 2.223 h
leakage = 1000 A/cm2, area = 1.0 um2, series R = 100 ohm
voltage exponent = 44, median voltage loss = 1.000 mV
series R changes variance at 10 h by -4.08 %
activation energy = 0.70 eV, temperature sd = 1.0 K
sd of ln(hazard) from temperature = 0.0512
it changes variance at 10 h by 0.44 %
PASS
```
